**Near-field quenching: half-space and thin sheet**

The program tests the nonradiative rate of a dipole at height $d$, relative to its free-space rate: $C\,3\,\mathrm{Im}[(\varepsilon-1)/(\varepsilon+1)]/(8x^3)$ for a half-space and $C\,9\,\mathrm{Re}(s)/(32x^4)$ for a sheet. Here $x=k_0d$, $k_0$ is the vacuum wavenumber, $\varepsilon$ the relative permittivity and $s$ the sheet conductivity divided by $\varepsilon_0c$; $C$ is 1 for a perpendicular and 1/2 for a parallel dipole. It asserts that both laws agree with the Joule heat integrated from explicit dipole fields, and that the full absorbed power from Fresnel coefficients is close to them at small $x$, for the sheet with a conductivity so low that screening is negligible ($|s|\ll x$). Further assertions cover the golden rule in a discretized model, sheet screening, a plasmon case, the nonlocal correction for graphene and the change of exponent for a film. For a perpendicular 800 nm emitter 10 nm from undoped graphene, modelled by the real local conductivity $e^2/(4\hbar)$, the law gives 169.5 and the full calculation 155. For a half-space with $\varepsilon=4+3i$ at the same distance, the values are 137 and 143. The film's exponent goes from $-3.00$ at $d/t=0.01$ to $-3.99$ at $d/t=1000$, where $t$ is the thickness, and is $-2.97$ at $d=t$.

## Verification by program

```python
# Result under test: nonradiative decay of a dipole emitter near an absorber.
#   half-space: rate/rate0 = C * 3/(8 x^3) * Im[(eps-1)/(eps+1)]
#   thin sheet: rate/rate0 = C * 9*Re(s)/(32 x^4)
# x = k0*d, d = height, k0 = vacuum wavenumber, eps = relative permittivity,
# s = sheet conductivity/(eps0*c), C = 1 (perpendicular), 1/2 (parallel).
# rate0 = free-space decay rate. Time factor exp(-i*omega*t).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad


def half_space_law(x, eps, C=1.0):
    return C * 3 / (8 * x**3) * ((eps - 1) / (eps + 1)).imag


def sheet_law(x, s, C=1.0):
    return C * 9 * np.real(s) / (32 * x**4)


eps = 4 + 3j
wavelength = 800e-9
k0 = 2 * np.pi / wavelength
omega = const.c * k0
sigma = const.e**2 / (4 * const.hbar)
s_graphene = sigma / (const.epsilon_0 * const.c)
assert abs(s_graphene / (np.pi * const.alpha) - 1) < 1e-8

# --- Joule heat from explicit dipole fields (lengths in units of d) ---


def field_squared(rho, z, C):
    # squared dipole field, azimuthal average, without p/(4 pi eps0)
    R2 = rho**2 + z**2
    if C == 1.0:
        return (3 * z**2 / R2 + 1) / R2**3
    return (1.5 * rho**2 / R2 + 1) / R2**3


def tangential_squared(rho, C):
    R2 = rho**2 + 1
    if C == 1.0:
        return 9 * rho**2 / R2**5
    return 4.5 * rho**4 / R2**5 - 3 * rho**2 / R2**4 + 1 / R2**3


for C in (1.0, 0.5):
    # depth variable z = 1/w maps the half-space z > 1 to 0 < w < 1;
    # rho = z*a keeps the integrand smooth
    volume = dblquad(
        lambda a, w: 2 * np.pi * a / w**4 * field_squared(a / w, 1 / w, C),
        1e-9, 1, 0, np.inf)[0]
    heat = 3 / (8 * np.pi) * eps.imag * abs(2 / (eps + 1))**2 * volume
    assert abs(heat / half_space_law(1.0, eps, C) - 1) < 1e-6
    area = quad(lambda r: 2 * np.pi * r * tangential_squared(r, C),
                0, np.inf)[0]
    heat_sheet = 3 * s_graphene / (8 * np.pi) * area
    assert abs(heat_sheet / sheet_law(1.0, s_graphene, C) - 1) < 1e-7

# --- Golden rule against exact dynamics with a resonant absorber ---
# Units: hbar = 1, emitter frequency = 1. Im r of a Lorentz half-space.
levels = np.linspace(0.002, 2.6, 1300)
spacing = levels[1] - levels[0]
damping = 0.2


def lorentz_im_r(w):
    permittivity = 1 + 1 / (0.5 - w**2 - 1j * damping * w)
    return ((permittivity - 1) / (permittivity + 1)).imag


def survival(strength, times):
    g = np.sqrt(strength * lorentz_im_r(levels) / np.pi * spacing)
    H = np.diag(np.concatenate(([1.0], levels)))
    H[0, 1:] = g
    H[1:, 0] = g
    energy, vectors = np.linalg.eigh(H)
    weight = vectors[0]**2
    return np.array([abs(np.sum(weight * np.exp(-1j * energy * t)))**2
                     for t in times])


weak = 4e-4
early, late = survival(weak, (200.0, 1000.0))
exact_rate = np.log(early / late) / 800
golden_rate = 2 * weak * lorentz_im_r(1.0)
# corrections of order rate/damping, about one percent, are expected
assert abs(exact_rate / golden_rate - 1) < 0.03
strong = 0.16
revival = survival(strong, (15.7,))[0]
golden_strong = np.exp(-2 * strong * lorentz_im_r(1.0) * 15.7)
assert revival > 0.05 and golden_strong < 1e-4

# --- Near-field sheet integral: screening, short distance, plasmon ---


def sheet_ratio(xi_over_d):
    # quasi-static rate divided by its d^-4 law; u = 2*q*d
    def integrand(u):
        z = 1j * xi_over_d * u / 2
        return u**2 * np.exp(-u) * (z / (1 + z)).imag
    edges = [0.0, 60.0]
    pole = 2 / abs(xi_over_d)
    if pole < 59:
        edges = [0.0, pole, 60.0]
    total = sum(quad(integrand, a, b, limit=400)[0]
                for a, b in zip(edges[:-1], edges[1:]))
    return total / (3 * np.real(xi_over_d))


assert abs((1 - sheet_ratio(0.02)) / (5 * 0.02**2) - 1) < 0.02
b1, b2 = 1000.0, 500.0
short_exponent = -4 + np.log(sheet_ratio(b2) / sheet_ratio(b1)) / np.log(2)
assert abs(short_exponent + 2) < 0.01
plasmon_excess = sheet_ratio((0.01 + 1j) / 3)
assert plasmon_excess > 10

# --- Nonlocal conductivity of undoped graphene, first order in sigma ---
speed = 1e6
ell = speed / omega


def nonlocal_shift(d):
    Q = 1 / ell
    val = quad(lambda a: Q**4 * np.sin(a)**3
               * np.exp(-2 * Q * d * np.sin(a)), 0, np.pi / 2,
               epsabs=0, epsrel=1e-9, limit=200)[0]
    return val / (3 / (8 * d**4)) - 1


shift10 = nonlocal_shift(10e-9)
assert abs(shift10 / (2.5 * (ell / 10e-9)**2) - 1) < 0.05

# --- Film of finite thickness from numerical boundary matching ---
nodes, weights = np.polynomial.laguerre.laggauss(80)


def film_reflection(qt):
    g = np.exp(-qt)
    # unknowns: r, upper film wave, lower film wave, transmitted wave
    M = np.array([[1, 1, g, 0], [-1, eps, -eps * g, 0],
                  [0, g, 1, -1], [0, eps * g, -eps, -1]], dtype=complex)
    return np.linalg.solve(M, np.array([1, 1, 0, 0], dtype=complex))[0]


def film_rate(h):
    # h = d/thickness; rate in units of 1/(k0*thickness)^3
    im_r = np.array([film_reflection(u / (2 * h)).imag for u in nodes])
    return 1.5 / (8 * h**3) * np.sum(weights * nodes**2 * im_r)


def film_exponent(h):
    return np.log(film_rate(1.02 * h) / film_rate(h / 1.02)) / (
        2 * np.log(1.02))


film_far = 1.5 * 3 / (8 * 1000.0**4) * (eps - 1 / eps).imag / 2
assert abs(film_rate(1000.0) / film_far - 1) < 0.01
# first correction factor at large distance: 1 - film_b * thickness/d
film_b = (eps**2 - 1 / eps**2).imag / (eps - 1 / eps).imag
film_deficit = 1 - film_rate(1000.0) / film_far
assert abs(film_deficit / (film_b / 1000) - 1) < 0.02
assert abs(film_rate(0.005) / half_space_law(0.005, eps) - 1) < 0.01
film_heights = (0.01, 1.0, 100.0, 1000.0)
film_slopes = [film_exponent(h) for h in film_heights]
assert abs(film_slopes[0] + 3) < 0.03
# higher orders in thickness/d change the deviation by several percent
assert abs((film_slopes[2] + 4) / (film_b / 100) - 1) < 0.15
assert abs(film_slopes[3] + 4) < 0.01

# --- Full absorbed power with retardation, from Fresnel coefficients ---


def fresnel(sz, s):
    # s is None: half-space; otherwise sheet. sz = normal wavenumber/k0
    if s is None:
        s2 = np.sqrt(eps - 1 + sz**2 + 0j)
        return (eps * sz - s2) / (eps * sz + s2), (sz - s2) / (sz + s2)
    return s * sz / (2 + s * sz), -s / (2 * sz + s)


def full_rate(x, s=None, C=1.0):
    def evanescent(kappa):
        rp, rs = fresnel(1j * kappa, s)
        if C == 1.0:
            f = 1.5 * (kappa**2 + 1) * rp.imag
        else:
            f = 0.75 * (rs + kappa**2 * rp).imag
        return f * np.exp(-2 * x * kappa)

    def propagating(c):
        rp, rs = fresnel(c, s)
        Ap, As = 1 - abs(rp)**2, 1 - abs(rs)**2
        if s is not None:
            Ap, As = Ap - abs(1 - rp)**2, As - abs(1 + rs)**2
        if C == 1.0:
            return 0.75 * (1 - c**2) * Ap
        return 0.375 * (As + c**2 * Ap)

    edges = [0, 1e-3, 0.02, 0.2, 2, 5 / x, 30 / x]
    total = sum(quad(evanescent, a, b, epsabs=1e-13, epsrel=1e-10,
                     limit=300)[0] for a, b in zip(edges[:-1], edges[1:]))
    return total + quad(propagating, 0, 1, limit=300)[0]


r0 = (eps - 1) / (eps + 1)
retard = 2 * (r0 + eps * (eps - 1) / (eps + 1)**2).imag / r0.imag
x = 0.002
excess = full_rate(x) / half_space_law(x, eps) - 1
assert abs(excess / (retard * x**2) - 1) < 0.03
assert abs(full_rate(x, C=0.5) / half_space_law(x, eps, 0.5) - 1) < 1e-4
x, s_weak = 0.05, 1e-4
excess = full_rate(x, s_weak) / sheet_law(x, s_weak) - 1
assert abs(excess - 2 * x**2 / 3) < 5e-5
assert abs(full_rate(x, s_weak, 0.5) / sheet_law(x, s_weak, 0.5) - 1) < 5e-3


def full_exponent(d, s=None):
    f = 1.01
    return np.log(full_rate(k0 * d * f, s) / full_rate(k0 * d / f, s)) / (
        2 * np.log(f))


# --- Worked example ---
xi = sigma / (2 * const.epsilon_0 * omega)
print(f"vacuum wavelength = {wavelength*1e9:.0f} nm")
print(f"1/k0 = {1e-9**-1/k0:.2f} nm")
print(f"half-space permittivity = {eps.real:.0f} + {eps.imag:.0f}i")
print(f"Im[(eps-1)/(eps+1)] = {r0.imag:.5f}")
print(f"graphene conductivity e^2/(4 hbar) = {sigma:.4e} S")
print(f"conductivity/(eps0 c) = {s_graphene:.6f}")
print(f"graphene screening length xi = {xi*1e9:.3f} nm")
print(f"half-space law coefficient of x^-3 = {half_space_law(1, eps):.5f}")
print(f"graphene law coefficient of x^-4 = {sheet_law(1, s_graphene):.6f}")
print("rates over free-space rate, perpendicular dipole:")
for nm in (5, 10, 20, 40):
    x = k0 * nm * 1e-9
    print(f"d = {nm} nm, k0 d = {x:.5f}")
    print(f"  half-space: law {half_space_law(x, eps):.4g}, "
          f"full {full_rate(x):.4g}")
    print(f"  graphene: law {sheet_law(x, s_graphene):.4g}, "
          f"full {full_rate(x, s_graphene):.4g}")
x = k0 * 10e-9
print("parallel dipole at 10 nm:")
print(f"  half-space: law {half_space_law(x, eps, .5):.4g}, "
      f"full {full_rate(x, C=.5):.4g}")
print(f"  graphene: law {sheet_law(x, s_graphene, .5):.4g}, "
      f"full {full_rate(x, s_graphene, .5):.4g}")
for nm in (10, 20):
    print(f"full local exponents at {nm} nm: half-space "
          f"{full_exponent(nm*1e-9):.3f}, graphene "
          f"{full_exponent(nm*1e-9, s_graphene):.3f}")
print(f"half-space x^2 retardation coefficient (perpendicular) = {retard:.3f}")
print(f"graphene quasi-static rate/law at 10 nm = "
      f"{sheet_ratio(xi/10e-9):.4f}")
print(f"nonlocal length v/omega (v = {speed:.0e} m/s) = {ell*1e9:.3f} nm")
print(f"nonlocal correction at 10 nm, first order in sigma = {shift10:.5f}")
x_half = half_space_law(1, eps)**(1 / 3)
x_sheet = sheet_law(1, s_graphene)**0.25
print("distance where the perpendicular law equals the free rate:")
print(f"  half-space {x_half/k0*1e9:.1f} nm, full rate there "
      f"{full_rate(x_half):.3f}")
print(f"  graphene {x_sheet/k0*1e9:.1f} nm, full rate there "
      f"{full_rate(x_sheet, s_graphene):.3f}")
print(f"film correction coefficient b = {film_b:.3f}")
for h, slope in zip(film_heights, film_slopes):
    print(f"film exponent at d/thickness = {h:g}: {slope:.3f}")
print(f"local sheet exponent for d much below xi = {short_exponent:.3f}")
print(f"plasmon test, xi/d = (0.01+i)/3: rate/law = {plasmon_excess:.1f}")
print(f"weak coupling: exact/golden-rule rate = {exact_rate/golden_rate:.4f}")
print(f"strong coupling: survival {revival:.3f}, golden rule "
      f"{golden_strong:.2e}")
print("checks complete")
```

Output:

```
vacuum wavelength = 800 nm
1/k0 = 127.32 nm
half-space permittivity = 4 + 3i
Im[(eps-1)/(eps+1)] = 0.17647
graphene conductivity e^2/(4 hbar) = 6.0853e-05 S
conductivity/(eps0 c) = 0.022925
graphene screening length xi = 1.459 nm
half-space law coefficient of x^-3 = 0.06618
graphene law coefficient of x^-4 = 0.006448
rates over free-space rate, perpendicular dipole:
d = 5 nm, k0 d = 0.03927
  half-space: law 1093, full 1103
  graphene: law 2711, full 2031
d = 10 nm, k0 d = 0.07854
  half-space: law 136.6, full 143
  graphene: law 169.5, full 155.1
d = 20 nm, k0 d = 0.15708
  half-space: law 17.07, full 21.24
  graphene: law 10.59, full 10.5
d = 40 nm, k0 d = 0.31416
  half-space: law 2.134, full 4.827
  graphene: law 0.6619, full 0.7053
parallel dipole at 10 nm:
  half-space: law 68.3, full 70.7
  graphene: law 84.73, full 77.29
full local exponents at 10 nm: half-space -2.894, graphene -3.827
full local exponents at 20 nm: half-space -2.533, graphene -3.917
half-space x^2 retardation coefficient (perpendicular) = 4.412
graphene quasi-static rate/law at 10 nm = 0.9113
nonlocal length v/omega (v = 1e+06 m/s) = 0.425 nm
nonlocal correction at 10 nm, first order in sigma = 0.00458
distance where the perpendicular law equals the free rate:
  half-space 51.5 nm, full rate there 3.275
  graphene 36.1 nm, full rate there 1.050
film correction coefficient b = 7.705
film exponent at d/thickness = 0.01: -3.000
film exponent at d/thickness = 1: -2.968
film exponent at d/thickness = 100: -3.926
film exponent at d/thickness = 1000: -3.992
local sheet exponent for d much below xi = -2.000
plasmon test, xi/d = (0.01+i)/3: rate/law = 168.3
weak coupling: exact/golden-rule rate = 1.0101
strong coupling: survival 0.200, golden rule 3.51e-06
checks complete
```
